# Laplace-transformed MP2 without canonical orbitals

For a water molecule (oxygen at the origin, hydrogens at \((\pm1.43,\,0,\,1.11)\) bohr) in the cc-pVDZ basis, with all electrons correlated, the second-order Møller–Plesset (MP2) energy is \(-0.20403\) hartree when it is evaluated with canonical orbitals. Replace these by one particular set of orthonormal orbitals that span the same occupied and the same virtual space (the Cholesky orbitals defined below), put the diagonal elements of the Fock matrix where the orbital energies stood, and the same formula returns \(-0.1938\) hartree. The Hartree–Fock determinant has not changed, yet 5% of the canonical MP2 correlation energy is missing; the size of the error depends on the orbitals chosen and on the basis (the same construction misses 18% in cc-pVTZ and 31% in cc-pVQZ). The fault lies in the energy denominator, and one remedy is to write the denominator as an integral over exponentials.

## The canonical energy

Consider a closed-shell molecule with real orbitals and a converged restricted Hartree–Fock solution. Greek letters label atomic orbitals, \(i,j,k,l\) occupied and \(a,b,c,d\) virtual spatial orbitals. Repulsion integrals are written in charge-cloud order,

\[
(\mu\nu|\lambda\sigma)=\iint \frac{\chi_\mu(\mathbf r_1)\chi_\nu(\mathbf r_1)\,\chi_\lambda(\mathbf r_2)\chi_\sigma(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}\,d\mathbf r_1 d\mathbf r_2 . \tag{1}
\]

With the Fock matrix \(F\) and the overlap matrix \(S\), the canonical coefficients obey

\[
FC=SC\varepsilon,\qquad C^TSC=1, \tag{2}
\]

where \(\varepsilon\) is diagonal. The zeroth-order Hamiltonian is the sum of one-electron Fock operators. In canonical orbitals it is diagonal in the determinants \(|K\rangle\), with eigenvalues \(E_K\), and second-order perturbation theory gives

\[
E_2=-\sum_{K\neq0}\frac{|\langle K|H|0\rangle|^2}{E_K-E_0}. \tag{3}
\]

Single excitations drop out because their matrix elements are the occupied–virtual elements of \(F\), which vanish at convergence. Excitations beyond doubles drop out because \(H\) contains at most two-electron terms. For a double excitation the denominator is

\[
\Delta=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j . \tag{4}
\]

Write \(K=(ia|jb)\) and \(K'=(ib|ja)\). If the two electrons have opposite spin, the matrix element is \(\pm K\), and all \(i,a,j,b\) are allowed; this contributes \(\sum K^2/\Delta\). If they have equal spin, the matrix element is \(\pm(K-K')\) with \(i<j\), \(a<b\). Summing freely over all labels counts each such determinant four times, and there are two spin directions, so the contribution is

\[
\frac{2}{4}\sum\frac{(K-K')^2}{\Delta}=\sum\frac{K^2-KK'}{\Delta}.
\]

The last step uses \(\sum K'^2/\Delta=\sum K^2/\Delta\), which follows from exchanging the names \(a\) and \(b\), since \(\Delta\) is symmetric in them. Adding both contributions,

\[
E_2=-\sum_{iajb}\frac{(ia|jb)\,[\,2(ia|jb)-(ib|ja)\,]}{\Delta}. \tag{5}
\]

For water in the STO-3G basis, the explicit sum (3), taken over the full space of 441 determinants with the reference left out, and formula (5) both give \(-0.035577\) hartree.

## Turning the denominator into a product

The fraction \(1/\Delta\) ties four labels together. For any \(x>0\),

\[
\frac1x=\int_0^\infty e^{-xt}\,dt . \tag{6}
\]

If the gap between the highest occupied and lowest virtual energy is positive, every \(\Delta\) is at least twice the gap, and (6) applies to each term of the finite sum (5):

\[
E_2=-\int_0^\infty e_2(t)\,dt,\qquad
e_2(t)=\sum_{iajb}K(2K-K')\,e^{-\Delta t}. \tag{7}
\]

The variable \(t\) has the unit 1/hartree. The exponential is a product of four factors, one for each orbital. If the gap closes, the smallest denominator tends to zero and (6) loses its convergence; the same defect is already present in (5).

The next step is to absorb these factors into the orbitals. Choose a number \(m\) and define

\[
\phi_i(t)=\phi_i\,e^{(\varepsilon_i-m)t/2},\qquad
\phi_a(t)=\phi_a\,e^{-(\varepsilon_a-m)t/2}. \tag{8}
\]

In both \(K^2\) and \(KK'\), each of the orbitals \(i,a,j,b\) occurs twice, once in each integral. Two factors with half the exponent give the full exponent, and the total is

\[
(\varepsilon_i-m)+(\varepsilon_j-m)-(\varepsilon_a-m)-(\varepsilon_b-m)=-\Delta . \tag{9}
\]

Thus \(e_2(t)\) is the numerator of (5) evaluated with the scaled orbitals, with no denominator left, and \(m\) has cancelled.

## The atomic-orbital expression

Expand the two integrals in each product separately, with unprimed indices for the first and primed indices for the second:

\[
\begin{aligned}
(ia|jb)&=\sum C_{\mu i}C_{\nu a}C_{\lambda j}C_{\sigma b}\,(\mu\nu|\lambda\sigma),\\
(ia|jb)&=\sum C_{\mu' i}C_{\nu' a}C_{\lambda' j}C_{\sigma' b}\,(\mu'\nu'|\lambda'\sigma'),\\
(ib|ja)&=\sum C_{\mu' i}C_{\nu' a}C_{\lambda' j}C_{\sigma' b}\,(\mu'\sigma'|\lambda'\nu').
\end{aligned} \tag{10}
\]

In the third line \(\sigma'\) still belongs to \(b\) and \(\nu'\) to \(a\); only their places in the integral have changed. The coefficients are therefore the same in the Coulomb and exchange terms. Since the exponential factorizes, the sums over \(i,a,j,b\) can be done independently, before those over atomic orbitals. They produce the occupied and virtual pseudo-density matrices

\[
X_{\mu\mu'}(t)=\sum_i C_{\mu i}e^{(\varepsilon_i-m)t}C_{\mu' i},\qquad
Y_{\nu\nu'}(t)=\sum_a C_{\nu a}e^{-(\varepsilon_a-m)t}C_{\nu' a}, \tag{11}
\]

and (7) becomes

\[
e_2(t)=\sum X_{\mu\mu'}Y_{\nu\nu'}X_{\lambda\lambda'}Y_{\sigma\sigma'}\,
(\mu\nu|\lambda\sigma)\,[\,2(\mu'\nu'|\lambda'\sigma')-(\mu'\sigma'|\lambda'\nu')\,]. \tag{12}
\]

The sum runs over all eight atomic-orbital indices. No molecular-orbital label remains in (12), but (11) still refers to canonical orbitals.

## Removing the canonical orbitals

Let \(P=C_oC_o^T\) and \(Q=C_vC_v^T\), where \(C_o\) and \(C_v\) are the occupied and virtual columns of \(C\). Here \(P\) is the density matrix of one spin. Because \(C\) is square, (2) gives \(C^{-1}=C^TS\), hence \(CC^T=S^{-1}\) and

\[
Q=S^{-1}-P . \tag{13}
\]

With \(F_{oo}=C_o^TFC_o\) and \(C_o^TSC_o=1\),

\[
P(F-mS)C_o=C_o\,C_o^T(F-mS)C_o=C_o(F_{oo}-m). \tag{14}
\]

Applying this \(n\) times gives \([P(F-mS)]^nC_o=C_o(F_{oo}-m)^n\). Multiply by \(t^n/n!\), sum over \(n\), and multiply by \(C_o^T\) from the right:

\[
e^{tP(F-mS)}P=C_o\,e^{t(F_{oo}-m)}\,C_o^T . \tag{15}
\]

For canonical orbitals \(F_{oo}\) is diagonal and the right side is \(X\) of (11). The same argument with \(Q\), \(C_v\) and \(-t\) gives \(Y\). Hence

\[
X(t)=e^{tP(F-mS)}P,\qquad Y(t)=e^{-tQ(F-mS)}Q. \tag{16}
\]

Equations (7), (12) and (16) express the MP2 energy through \(F\), \(S\), \(P\) and atomic-orbital integrals.

Equation (15) also shows what happens with other orbitals. Let \(L=C_oU\) with \(U\) orthogonal. Then \(L^TFL=U^TF_{oo}U\), and

\[
L\,e^{t(L^TFL-m)}L^T=C_oU\,U^Te^{t(F_{oo}-m)}U\,U^TC_o^T=X(t). \tag{17}
\]

Any orthonormal set spanning the occupied space may be used, provided that the whole matrix \(L^TFL\) is exponentiated. The virtual space behaves in the same way.

The projector \(P\) can itself be found from a given Fock matrix without diagonalization. By (2), \(S^{-1}F-m=C(\varepsilon-m)C^{-1}\). If \(m\) lies in the gap, the matrix sign function of this expression has eigenvalue \(-1\) on the occupied and \(+1\) on the virtual space, so

\[
P=\tfrac12\left[1-\operatorname{sgn}(S^{-1}F-m)\right]S^{-1}. \tag{18}
\]

The sign function is the limit of the iteration \(A\leftarrow\frac12(A+A^{-1})\), started from \(A=S^{-1}F-m\). Each eigenvalue follows \(x\leftarrow\frac12(x+1/x)\), which keeps its sign. For \(x>0\), the quantity \(q=(x-1)/(x+1)\) has \(|q|<1\) and is squared in each step, so \(x\to1\); negative eigenvalues are mirror images and tend to \(-1\).

The position of \(m\) also matters for the size of the matrices. From (11) and (2),

\[
\operatorname{Tr}SX=\sum_ie^{(\varepsilon_i-m)t},\qquad
\operatorname{Tr}SY=\sum_ae^{-(\varepsilon_a-m)t}. \tag{19}
\]

With \(m\) in the gap every term decays. With \(m\) outside it, at least one term grows with \(t\), but the growth cancels in (12): by (11), shifting \(m\) by \(\delta\) multiplies \(X\) by \(e^{-\delta t}\) and \(Y\) by \(e^{\delta t}\). Choosing \(m\) in the gap keeps every term of (19) between zero and one.

## Why diagonal denominators fail

The first-order amplitudes in canonical orbitals are \(T_{ia,jb}=-K_{ia,jb}/\Delta\), and (5) reads \(E_2=\sum T(2K-K')\). Treat \(ia\) and \(jb\) as composite row and column labels, and let \(A\) be the diagonal matrix with elements \(\varepsilon_a-\varepsilon_i\). Then \(\Delta T=-K\) is the matrix equation

\[
AT+TA=-K . \tag{20}
\]

Now rotate the occupied orbitals among themselves and the virtual orbitals among themselves. This is an orthogonal transformation \(W\) of the composite label, under which \(T\), \(K\) and \(A\) become \(W^TTW\), \(W^TKW\) and \(W^TAW\). Equation (20) keeps its form, but \(A\) is now

\[
A_{ia,jb}=\delta_{ij}F_{ab}-F_{ij}\delta_{ab},\qquad
A=1\otimes F_{vv}-F_{oo}\otimes1 . \tag{21}
\]

The energy \(\sum T(2K-K')\) is unchanged, because each orbital label occurs twice in each product and the rotations cancel in pairs. The amplitudes are now coupled through the off-diagonal elements of \(F_{oo}\) and \(F_{vv}\). Dividing by diagonal elements discards this coupling.

For water, take as orbitals the columns of the pivoted Cholesky factors of \(P\) and \(Q\). Starting from \(R=P\), pick the largest diagonal element \(R_{kk}\), take the column \(v_\mu=R_{\mu k}/\sqrt{R_{kk}}\) as an orbital, replace \(R\) by \(R-vv^T\), and repeat once for each occupied orbital. This gives \(P=LL^T\), and \(PSP=P\) makes the columns orthonormal, \(L^TSL=1\). The matrix \(Q\) is treated in the same way. Another pivot order can give other orbitals and other values for the diagonal approximation below. So can a rotation of the molecule against the axes of the p and d functions: two random orientations gave \(-0.183\) and \(-0.192\) hartree, while the canonical energy does not depend on the orientation. The rule also leaves the choice open when symmetry-equivalent functions have equal diagonal elements, so that value is quoted to four decimals only. The largest off-diagonal elements of \(F_{oo}\) and \(F_{vv}\) are then 0.16 and 0.91 hartree. Solving (20) with the full matrix (21) gives \(-0.20403\) hartree, the canonical value. Keeping only the diagonal gives \(-0.1938\) hartree, an error of \(+0.0103\) hartree. This is the discrepancy stated at the outset. It comes mostly from the virtual block: with Cholesky virtual and canonical occupied orbitals the error is \(+0.0110\) hartree, with Cholesky occupied and canonical virtual orbitals it is \(-0.0006\) hartree.

The integral form solves the coupled equations directly. Let \(M(t)=e^{-At}Ke^{-At}\), so that \(dM/dt=-(AM+MA)\). The eigenvalues of \(A\) are the differences \(\varepsilon_a-\varepsilon_i>0\), so \(M(\infty)=0\). Integrating from zero to infinity,

\[
-K=-\left(A\int_0^\infty M\,dt+\int_0^\infty M\,dt\,A\right)
\quad\Rightarrow\quad T=-\int_0^\infty e^{-At}Ke^{-At}\,dt . \tag{22}
\]

The two terms of \(A\) in (21) commute, since their product in either order is \(-F_{oo}\otimes F_{vv}\). Therefore

\[
e^{-At}=e^{tF_{oo}}\otimes e^{-tF_{vv}} . \tag{23}
\]

Inserting this into the energy and expanding in atomic orbitals turns each occupied factor into \(Le^{tF_{oo}}L^T=e^{mt}X\) and each virtual factor into \(e^{-mt}Y\). Two of each occur, the factors \(e^{\pm mt}\) cancel, and (12) is recovered. An inverse such as \(A^{-1}\) does not in general split into a product of an occupied and a virtual factor, whereas \(e^{-At}\) does, by (23).

## Replacing the integral by a few points

In practice the integral is replaced by a sum,

\[
\frac1x\approx\sum_{k=1}^n w_ke^{-xt_k},\qquad
E_2^{(n)}=-\sum_{k=1}^n w_k\,e_2(t_k). \tag{24}
\]

Let \(r(x)=1-x\sum_kw_ke^{-xt_k}\) be the relative error of the fit to \(1/x\), and let \(\eta\) be the maximum of \(|r|\) on an interval containing all denominators. Since \(1/\Delta-\sum_kw_ke^{-\Delta t_k}=r(\Delta)/\Delta\),

\[
E_2^{(n)}-E_2=\sum_{iajb}\frac{K(2K-K')}{\Delta}\,r(\Delta). \tag{25}
\]

A single numerator can be negative. However, \(\Delta\) is symmetric in \(a\) and \(b\), so the numerator may be replaced by its average over the exchange of these labels:

\[
\tfrac12\left[2K^2-KK'+2K'^2-K'K\right]
=\left(K-\tfrac12K'\right)^2+\tfrac34K'^2\ \ge 0 . \tag{26}
\]

The averaged numerators divided by \(\Delta>0\) are therefore non-negative and add up to \(|E_2|\). With \(|r(\Delta)|\le\eta\), and for any signs of the \(w_k\), (25) gives

\[
|E_2^{(n)}-E_2|\le\eta\,|E_2| . \tag{27}
\]

Finding suitable points requires bounds on the spectrum, not the individual orbitals. In the example the interval was taken from the extreme orbital energies. The occupied ones run from \(-20.5506\) to \(-0.4932\) hartree and the virtual ones from 0.1854 to 4.1476 hartree, so

\[
\Delta_{\min}=2(0.1854+0.4932)=1.357,\qquad
\Delta_{\max}=2(4.1476+20.5506)=49.396
\]

in hartree. Points and weights were fitted by least squares of \(r\) on 300 values of \(x\) spaced evenly in \(\log x\), and \(\eta\) was evaluated on a denser grid of the same kind. Another spacing of the fitting grid gives other points, weights and errors. With \(m=-0.10\) hartree and six points, (12) gives:

| \(t_k\) (1/hartree) | \(w_k\) (1/hartree) | \(e_2(t_k)\) (hartree²) | \(-w_ke_2\) (hartree) |
|---:|---:|---:|---:|
| 0.01407 | 0.03669 | 0.90794 | −0.03331 |
| 0.07971 | 0.09887 | 0.62424 | −0.06172 |
| 0.22713 | 0.20840 | 0.30571 | −0.06371 |
| 0.53684 | 0.44170 | 0.08381 | −0.03702 |
| 1.20675 | 0.97194 | 0.00822 | −0.00799 |
| 2.74199 | 2.34477 | 0.00012 | −0.00028 |

The last column adds up to \(-0.20403\) hartree, or \(-535.7\) kJ/mol. The individual terms of the traces (19) show how strongly each orbital is damped at a given \(t\); the values of the traces also depend on the choice of \(m\). At the first point \(\operatorname{Tr}SX\) has fallen from 5 to 4.71. The lowest orbital accounts for most of this: its factor is \(e^{-20.451\times0.01407}=0.75\), a loss of 0.25 out of 0.29. At the last point \(\operatorname{Tr}SX=0.85\) and \(\operatorname{Tr}SY=1.12\), and what remains comes mainly from orbitals near the gap.

The errors relative to the canonical energy in the same basis are:

| \(n\) | error (hartree) | bound \(\eta\lvert E_2\rvert\) (hartree) |
|---:|---:|---:|
| 2 | \(-6.4\times10^{-3}\) | \(3.5\times10^{-2}\) |
| 3 | \(+5.6\times10^{-4}\) | \(6.9\times10^{-3}\) |
| 4 | \(+6.2\times10^{-5}\) | \(1.2\times10^{-3}\) |
| 5 | \(-1.2\times10^{-5}\) | \(2.0\times10^{-4}\) |
| 6 | \(-2.9\times10^{-7}\) | \(3.1\times10^{-5}\) |

The errors lie well below the bound, which gives every term of (25) the largest \(|r|\) and the same sign. Both assumptions are pessimistic: \(|r(\Delta)|\) averaged with the weights of (25) is smaller than its maximum \(\eta\), and terms can cancel. Cancellation in (25) is possible because \(r\) changes sign: least-squares weights make \(r\) orthogonal, on the fitting grid, to each positive function \(xe^{-xt_k}\), which a function of one sign cannot be. These figures measure the quadrature alone; they say nothing about the basis-set error or the accuracy of second-order theory. The basis-set error is far larger: the all-electron MP2 energy is \(-0.275\) hartree in cc-pVTZ and \(-0.313\) hartree in cc-pVQZ, against \(-0.204\) hartree here. A dense 65-point quadrature, with \(P\) obtained from (18), reproduces the canonical Coulomb part, \(-0.30499\) hartree, and exchange part, \(+0.10096\) hartree, separately. The numerical check asserts the agreement of (3) with (5), of (7), (8) and (12) at one value of \(t\), with (12) repeated for a second \(m\) in the gap, of (17) with (16), of (18) and (20) with the canonical results, of the dense quadrature with both canonical parts, and the bound (27) for each \(n\).

## Cost

With \(N\) atomic orbitals, a literal evaluation of (12) has \(N^8\) terms. Transforming one index at a time avoids this. The first step is

\[
Z^{(1)}_{\mu'\nu\lambda\sigma}=\sum_\mu X_{\mu\mu'}\,(\mu\nu|\lambda\sigma), \tag{28}
\]

followed by \(Y\), \(X\) and \(Y\) on the other three indices. The result is contracted with the bracket in (12). Each step takes \(N^5\) multiplications; for \(N=24\), four steps take \(3.2\times10^7\), compared with \(24^8=1.1\times10^{11}\) terms in the literal sum.

This work is repeated at every quadrature point, and with dense matrices it still scales as \(N^5\). Equation (12) therefore does not by itself lower the scaling below that of a canonical integral transformation. A lower power of \(N\) needs a further step. One is to skip negligible elements of \(X\), \(Y\) and the transformed integrals, with a gain that depends on the system and the basis. Another is to factorize the integrals, \((ia|jb)\approx\sum_pB^p_{ia}B^p_{jb}\), with a number of factors proportional to \(N\). The Coulomb term of \(e_2(t)\) then becomes \(2\sum_{pq}J_{pq}^2\) with \(J_{pq}=\sum_{ia}B^p_{ia}B^q_{ia}e^{-(\varepsilon_a-\varepsilon_i)t}\), which costs \(N^4\) without any sparsity. The exchange term does not separate in this way.

## Computed results

```
Water, O at origin, H at (+-x,0,z): x, z = 1.43, 1.11 bohr
STO-3G determinants in the sum: 441
STO-3G E2, determinant sum: -0.03557665 hartree
STO-3G E2, orbital formula: -0.03557665 hartree
cc-pVDZ: basis functions 24, occupied 5, virtual 19
RHF energy: -76.02676537 hartree
Lowest and highest occupied energy: -20.55063, -0.49315 hartree
Lowest and highest virtual energy: 0.18542, 4.14761 hartree
Chosen level m in the gap: -0.10 hartree
Smallest and largest denominator: 1.35715, 49.39648 hartree
Canonical E2: -0.20402695 hartree
  Coulomb part -0.30498852, exchange part 0.10096158 hartree
Trace of PS from the sign function: 5.00000000
e2 at t = 0.5 /hartree, damped canonical sum: 0.09674868 hartree^2
  from scaled orbitals: 0.09674868 hartree^2
  from X and Y: 0.09674868 hartree^2
  from X and Y with m = 0.10 hartree: 0.09674868 hartree^2
Orbital-free E2, 65 points: -0.20402695 hartree
  Coulomb part -0.30498852, exchange part 0.10096158 hartree
Cholesky orbitals, largest off-diagonal F_oo: 0.16156 hartree
  E2 from coupled amplitude equations: -0.20402695 hartree
  E2 with diagonal denominators (wrong): -0.19375541 hartree
  error of diagonal denominators: 0.010272 hartree
Short quadratures: points, E2/hartree, error/hartree, eta, bound/hartree
  2  -0.21038140  -6.35e-03  1.70e-01  3.47e-02
  3  -0.20346546  5.61e-04  3.36e-02  6.86e-03
  4  -0.20396545  6.15e-05  5.90e-03  1.20e-03
  5  -0.20403848  -1.15e-05  9.69e-04  1.98e-04
  6  -0.20402723  -2.87e-07  1.52e-04  3.10e-05
Six points: t, w (1/hartree), e2 (hartree^2), -w e2 (hartree), Tr SX, Tr SY
  0.014070  0.036689  0.9079392  -0.03331132  4.71226  18.46047
  0.079706  0.098872  0.6242390  -0.06171955  3.98811  16.19607
  0.227129  0.208403  0.3057063  -0.06371019  3.45162  12.31847
  0.536836  0.441698  0.0838082  -0.03701792  2.82816  7.51607
  1.206749  0.971935  0.0082215  -0.00799079  1.90207  3.38958
  2.741987  2.344767  0.0001183  -0.00027746  0.84575  1.12418
Sum of the six contributions: -0.20402723 hartree
Canonical E2: -535.673 kJ/mol
Six-point error: -0.000752 kJ/mol
```
